**Muon capture against free decay: overlap, Pauli blocking and the crossing near Z = 11**

The program evaluates the capture-to-decay ratio 96π α³ V²(1+3g²)(W/m²)(m_r/m)³ Zeff⁴ for nuclei with A = 2Z. Here m and m_r are the muon's rest energy and reduced rest energy, V is the quark mixing factor, g the axial coupling, W the mean squared neutrino energy per proton with blocking and recoil, and Zeff⁴ the muon–proton overlap in units of 1/(πa³), with a the muonic Bohr length. It asserts the capture spin average from explicit Dirac matrices, and the free-decay constant from numerical traces and phase-space quadrature. It asserts that a Gaussian-basis solution and a shooting solution agree for the finite magnesium nucleus, and that the small-size coefficient is 72/35 within the stated tolerance. The closed formula for W is compared with a direct Fermi-gas sum and lies 1.6% above it for magnesium. The output gives equal capture and decay at Z = 10.9, against 7.1 when Pauli blocking is switched off. For magnesium it gives Zeff = 10.85 and a capture-to-decay ratio of 1.40. These are model estimates: induced couplings, nucleon form factors, shell structure and collective correlations are left out.

## Verification by program

```python
"""Muon capture from the 1s state against free muon decay.

Result under test:
  capture/decay = 96 pi alpha^3 V^2 (1+3g^2) (W/m^2) (mr/m)^3 Zeff^4,
  Zeff^4 = pi a^3 * integral(|phi|^2 * proton density), a = muonic Bohr length.
Symbols: m muon rest energy, mr reduced rest energy, V quark mixing factor,
g axial coupling, W mean squared neutrino energy per proton with Pauli
blocking and recoil, x = Z R/a, R nuclear radius, kF Fermi momentum times c.
Energies are in eV and lengths in angstrom. The nuclei have A = 2Z.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

pc = const.physical_constants
alpha = const.alpha
hbar_eVs = const.hbar / const.e
hbarc = hbar_eVs * const.c * 1e10
m_mu = pc['muon mass energy equivalent in MeV'][0] * 1e6
M_nuc = 0.5e6 * (pc['proton mass energy equivalent in MeV'][0]
                 + pc['neutron mass energy equivalent in MeV'][0])
mass_unit = pc['atomic mass constant energy equivalent in MeV'][0] * 1e6
G_fermi = pc['Fermi coupling constant'][0] * 1e-18  # eV^-2

# Rounded inputs of the estimate
V_mix = 0.97
g_axial = 1.27
r0_model = 1.3e-5       # angstrom
gap_model = 6.0e6       # eV, parent to daughter ground state
coupling = V_mix**2 * (1 + 3 * g_axial**2)


def muon_state(x):
    """1s state in a uniform-sphere potential, length unit a/Z.

    Returns Zeff^4/Z^4 and the energy in units Z^2 alpha^2 mr.
    Gaussian basis, matrix elements by piecewise quadrature.
    """
    t, w = np.polynomial.legendre.leggauss(48)
    edges = [0.0, x, 4 * x, 2.0, 8.0, 40.0]
    r = np.concatenate([(b - a) / 2 * t + (b + a) / 2
                        for a, b in zip(edges[:-1], edges[1:])])
    wt = np.concatenate([(b - a) / 2 * w
                         for a, b in zip(edges[:-1], edges[1:])])
    expo = np.geomspace(0.02, 5000.0, 22)
    basis = expo[:, None]**0.75 * np.exp(-expo[:, None] * r**2)
    slope = -2 * expo[:, None] * r * basis
    pot = np.where(r < x, -(3 - (r / x)**2) / (2 * x), -1 / r)
    vol = wt * 4 * np.pi * r**2
    overlap = (basis * vol) @ basis.T
    ham = 0.5 * (slope * vol) @ slope.T + (basis * vol * pot) @ basis.T
    energy, vec = eigh(ham, overlap)
    phi = vec[:, 0] @ basis
    inside = r < x
    mean_density = np.sum((vol * phi**2)[inside]) / (4 * np.pi * x**3 / 3)
    return np.pi * mean_density, energy[0]


def shooting_state(x):
    """The same two numbers from outward and inward integration."""
    opts = dict(method='DOP853', rtol=1e-11, atol=1e-13)

    def ends(E):
        inner = solve_ivp(
            lambda s, y: [y[1], -(x * (3 - s * s) + 2 * E * x * x) * y[0],
                          y[0]**2], (0, 1), [0.0, 1.0, 0.0], **opts).y[:, -1]
        outer = solve_ivp(
            lambda r, y: [y[1], -2 * (1 / r + E) * y[0], -y[0]**2],
            (25.0, x), [1.0, -np.sqrt(-2 * E), 0.0], **opts).y[:, -1]
        return inner, outer

    def mismatch(E):
        i, o = ends(E)
        return i[1] / x * o[0] - i[0] * o[1]

    E = brentq(mismatch, -0.51, -0.40, xtol=1e-13)
    i, o = ends(E)
    p_in = i[2] * x / (i[2] * x + o[2] * (i[0] / o[0])**2)
    return 3 * p_in / (4 * x**3), E, p_in


def fermi_momentum(r0):
    return (9 * np.pi / 8)**(1 / 3) * hbarc / r0


def response_formula(E0, kF):
    beta = kF / M_nuc
    return E0**3 * (3 + beta) / (4 * kF * (1 + beta)**3)


def fermi_grid(kF, n):
    """Equal-weight momenta filling the Fermi sphere."""
    u = (np.arange(n) + 0.5) / n
    p = kF * u[:, None]**(1 / 3)
    return p, p * (2 * u[None, :] - 1)


def response_direct(E0, kF, n=1000, blocking=True):
    """Sum over protons with full recoil; returns W and mean energy."""
    p, pz = fermi_grid(kF, n)
    b = 1 + pz / M_nuc
    nu = M_nuc * (np.sqrt(b**2 + 2 * E0 / M_nuc) - b)
    weight = nu**2 / (b + nu / M_nuc)
    if blocking:
        weight = weight * (p**2 + 2 * nu * pz + nu**2 > kF**2)
    return weight.mean(), (weight * nu).sum() / weight.sum()


def atom(Z, r0=r0_model, gap=gap_model, blocking=True):
    A = 2 * Z
    mr = m_mu / (1 + m_mu / (A * mass_unit))
    a = hbarc / (alpha * mr)
    R = r0 * A**(1 / 3)
    x = Z * R / a
    f, E = muon_state(x)
    binding = -E * Z**2 * alpha**2 * mr
    E0 = m_mu - binding - gap
    kF = fermi_momentum(r0)
    W = (response_formula(E0, kF) if blocking
         else response_direct(E0, kF, 300, False)[0])
    ratio = (96 * np.pi * alpha**3 * coupling * W / m_mu**2
             * (mr / m_mu)**3 * Z**4 * f)
    return dict(mr=mr, a=a, R=R, x=x, f=f, Zeff=Z * f**0.25,
                binding=binding, E0=E0, kF=kF, W=W, ratio=ratio)


def crossing(**kw):
    return brentq(lambda Z: atom(Z, **kw)['ratio'] - 1, 4.0, 18.0, xtol=1e-5)


# Dirac matrices for both weak amplitudes
s0 = np.eye(2, dtype=complex)
sig = [np.array([[0, 1], [1, 0]], complex),
       np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]], complex)]
offdiag = sig[0]
g5 = np.kron(offdiag, s0)
al = [np.kron(offdiag, s) for s in sig]
gam = [np.kron(sig[2], s0)]
gam += [gam[0] @ a_i for a_i in al]
left = np.eye(4) - g5
metric = np.array([1.0, -1.0, -1.0, -1.0])

# Capture: explicit sum over all spin states, arbitrary neutrino direction
direction = np.array([0.48, 0.60, 0.64])
direction /= np.linalg.norm(direction)
val, vec = np.linalg.eigh(sum(d * a_i for d, a_i in zip(direction, al)))
neutrinos = vec[:, val > 0]
spin_sum = 0.0
for k in range(2):
    for s in range(2):
        bra = neutrinos[:, k].conj()
        amp = (bra @ left)[s] * s0
        for a_i, s_i in zip(al, sig):
            amp = amp + g_axial * (bra @ a_i @ left)[s] * s_i
        spin_sum += np.sum(abs(amp)**2) / 2
spin_average = spin_sum / 4
assert abs(spin_average - (1 + 3 * g_axial**2) / 2) < 1e-10


def slash(p):
    return sum(metric[i] * p[i] * gam[i] for i in range(4))


def decay_square(p, nu, e, anti):
    total = 0
    for i in range(4):
        for j in range(4):
            line1 = np.trace(slash(nu) @ gam[i] @ left
                             @ (slash(p) + np.eye(4)) @ gam[j] @ left)
            line2 = np.trace(slash(e) @ gam[i] @ left
                             @ slash(anti) @ gam[j] @ left)
            total += metric[i] * metric[j] * line1 * line2
    return total.real / 4


# Free decay: trace amplitude and three-body phase space, muon mass = 1
t, w = np.polynomial.legendre.leggauss(5)
decay_integral = 0.0
for ta, wa in zip(t, w):
    ea = (ta + 1) / 4
    for te, we in zip(t, w):
        ee = 0.5 - ea + ea * (te + 1) / 2
        en = 1 - ea - ee
        c = (en**2 - ea**2 - ee**2) / (2 * ea * ee)
        e = np.array([ee, 0, 0, ee])
        anti = np.array([ea, ea * np.sqrt(max(0, 1 - c * c)), 0, ea * c])
        p = np.array([1.0, 0, 0, 0])
        nu = p - e - anti
        square = decay_square(p, nu, e, anti)
        expected = 64 * ea * np.sum(metric * e * nu)
        assert abs(square - expected) < 1e-10
        decay_integral += wa / 4 * we * ea / 2 * square / (64 * np.pi**3)
assert abs(decay_integral * 192 * np.pi**3 - 1) < 1e-9

# Finite nucleus: two solvers, then the first-order size coefficient
mg = atom(12)
f_shoot, E_shoot, p_inside = shooting_state(mg['x'])
f_basis, E_basis = muon_state(mg['x'])
assert abs(f_basis / f_shoot - 1) < 5e-4
assert abs(E_basis - E_shoot) < 1e-4
x_small = 0.001
size_slope = (1 - shooting_state(x_small)[0]) / x_small
# The remainder is of order x log(x), about one hundredth here
assert abs(size_slope - 72 / 35) < 0.02

# Fermi gas: allowed fraction and response with energy conservation
W_direct, nu_mean = response_direct(mg['E0'], mg['kF'])
p, pz = fermi_grid(mg['kF'], 1000)
allowed = np.mean(p**2 + 2 * nu_mean * pz + nu_mean**2 > mg['kF']**2)
y = nu_mean / mg['kF']
assert abs(allowed - (0.75 * y - y**3 / 16)) < 2e-3
err_full = abs(mg['W'] / W_direct - 1)
half = mg['E0'] / 2
err_half = abs(response_formula(half, mg['kF'])
               / response_direct(half, mg['kF'])[0] - 1)
# Neglected terms are quadratic in momentum transfer over Fermi momentum
assert err_full < 0.03
assert err_half < max(0.4 * err_full, 0.003)

# Widths from the dimensional rates, using the independent numerical pieces
decay_width = G_fermi**2 * m_mu**5 * decay_integral
density = 12**4 * f_shoot / (np.pi * mg['a']**3)
capture_direct = (G_fermi**2 * V_mix**2 * 2 * spin_average * W_direct
                  / (2 * np.pi) * density * hbarc**3)
capture_width = mg['ratio'] * decay_width
assert abs(capture_width / capture_direct - 1) < 0.03

Zc = crossing()
at_c = atom(Zc)
Z_unblocked = crossing(blocking=False)
Z_r_small, Z_r_large = crossing(r0=1.2e-5), crossing(r0=1.4e-5)
Z_gap_low, Z_gap_high = crossing(gap=4e6), crossing(gap=8e6)
step = 0.01
exponent = (np.log(atom(Zc * (1 + step))['ratio']
                   / atom(Zc * (1 - step))['ratio'])
            / np.log((1 + step) / (1 - step)))
scan = [atom(Z)['ratio'] for Z in range(6, 17)]
assert np.all(np.diff(scan) > 0)
assert abs(Zc - 11) < 1
assert Z_unblocked < Zc - 2
assert exponent < 4


def show(label, value, unit='', fmt='.5g'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print('INPUTS')
show('Muon rest energy', m_mu, 'eV', '.6e')
show('Mean nucleon rest energy', M_nuc, 'eV', '.6e')
show('Fermi coupling', G_fermi, 'eV^-2', '.6e')
show('Fine-structure constant', alpha, '', '.7f')
show('Quark mixing factor V (rounded)', V_mix)
show('Axial coupling g (rounded)', g_axial)
show('V^2(1+3g^2)', coupling)
show('Radius parameter r0', r0_model, 'angstrom', '.2e')
show('Nuclear threshold', gap_model, 'eV', '.2e')
print('MAGNESIUM, Z=12, A=24')
show('Reduced muon rest energy', mg['mr'], 'eV', '.5e')
show('Muonic Bohr length a', mg['a'], 'angstrom', '.5e')
show('Nuclear radius R', mg['R'], 'angstrom', '.4e')
show('x = ZR/a', mg['x'])
show('Probability inside nucleus', p_inside, '', '.4e')
show('Zeff^4/Z^4, basis', f_basis, '', '.6f')
show('Zeff^4/Z^4, shooting', f_shoot, '', '.6f')
show('Zeff^4/Z^4, first order', 1 - 72 * mg['x'] / 35, '', '.6f')
show('Zeff', mg['Zeff'], '', '.4f')
show('Muon binding energy', mg['binding'], 'eV', '.4e')
show('Available energy E0', mg['E0'], 'eV', '.5e')
show('Fermi momentum times c', mg['kF'], 'eV', '.4e')
show('Mean neutrino energy', nu_mean, 'eV', '.4e')
show('Pauli-allowed fraction at that energy', allowed, '', '.4f')
show('W, closed formula', mg['W'], 'eV^2', '.4e')
show('W, direct Fermi-gas sum', W_direct, 'eV^2', '.4e')
show('Capture/decay ratio', mg['ratio'], '', '.4f')
show('Capture width', capture_width, 'eV', '.4e')
show('Capture rate', capture_width / hbar_eVs, 's^-1', '.4e')
show('Capture fraction', mg['ratio'] / (1 + mg['ratio']), '', '.4f')
show('Total lifetime', hbar_eVs / (capture_width + decay_width), 's', '.4e')
print('FREE DECAY AND CROSSING')
show('Free decay width', decay_width, 'eV', '.4e')
show('Free decay rate', decay_width / hbar_eVs, 's^-1', '.4e')
show('Free lifetime', hbar_eVs / decay_width, 's', '.4e')
show('Crossing Z', Zc, '', '.3f')
show('Zeff at crossing', at_c['Zeff'], '', '.3f')
show('Local exponent of ratio in Z', exponent, '', '.3f')
show('Crossing Z without Pauli blocking', Z_unblocked, '', '.3f')
show('Crossing Z, r0 = 1.2e-5 angstrom', Z_r_small, '', '.3f')
show('Crossing Z, r0 = 1.4e-5 angstrom', Z_r_large, '', '.3f')
show('Crossing Z, threshold 4e6 eV', Z_gap_low, '', '.3f')
show('Crossing Z, threshold 8e6 eV', Z_gap_high, '', '.3f')
for Z in (10, 11, 12):
    show(f'Capture/decay ratio at Z={Z}, A={2*Z}', atom(Z)['ratio'], '', '.4f')
print('CHECKS')
show('Small-size coefficient, numerical', size_slope, '', '.5f')
show('Small-size coefficient, 72/35', 72 / 35, '', '.5f')
show('Relative error of closed W', err_full, '', '.2e')
show('Relative error of closed W at half E0', err_half, '', '.2e')
print('ALL CHECKS PASSED')
```

Running it gives:

```
INPUTS
Muon rest energy: 1.056584e+08 eV
Mean nucleon rest energy: 9.389188e+08 eV
Fermi coupling: 1.166379e-23 eV^-2
Fine-structure constant: 0.0072974
Quark mixing factor V (rounded): 0.97
Axial coupling g (rounded): 1.27
V^2(1+3g^2): 5.4936
Radius parameter r0: 1.30e-05 angstrom
Nuclear threshold: 6.00e+06 eV
MAGNESIUM, Z=12, A=24
Reduced muon rest energy: 1.05161e+08 eV
Muonic Bohr length a: 2.57137e-03 angstrom
Nuclear radius R: 3.7498e-05 angstrom
x = ZR/a: 0.175
Probability inside nucleus: 4.7684e-03
Zeff^4/Z^4, basis: 0.667327
Zeff^4/Z^4, shooting: 0.667328
Zeff^4/Z^4, first order: 0.640007
Zeff: 10.8459
Muon binding energy: 3.9547e+05 eV
Available energy E0: 9.92629e+07 eV
Fermi momentum times c: 2.3121e+08 eV
Mean neutrino energy: 8.6426e+07 eV
Pauli-allowed fraction at that energy: 0.2771
W, closed formula: 1.7736e+15 eV^2
W, direct Fermi-gas sum: 1.7450e+15 eV^2
Capture/decay ratio: 1.3955
Capture width: 4.1994e-10 eV
Capture rate: 6.3801e+05 s^-1
Capture fraction: 0.5826
Total lifetime: 9.1309e-07 s
FREE DECAY AND CROSSING
Free decay width: 3.0092e-10 eV
Free decay rate: 4.5717e+05 s^-1
Free lifetime: 2.1873e-06 s
Crossing Z: 10.901
Zeff at crossing: 9.977
Local exponent of ratio in Z: 3.505
Crossing Z without Pauli blocking: 7.072
Crossing Z, r0 = 1.2e-5 angstrom: 11.197
Crossing Z, r0 = 1.4e-5 angstrom: 10.644
Crossing Z, threshold 4e6 eV: 10.717
Crossing Z, threshold 8e6 eV: 11.093
Capture/decay ratio at Z=10, A=20: 0.7371
Capture/decay ratio at Z=11, A=22: 1.0321
Capture/decay ratio at Z=12, A=24: 1.3955
CHECKS
Small-size coefficient, numerical: 2.06111
Small-size coefficient, 72/35: 2.05714
Relative error of closed W: 1.64e-02
Relative error of closed W at half E0: 3.97e-03
ALL CHECKS PASSED
```
